# Exponential saturation of immobile Frenkel pairs in a linear overlap model: a program that tests the result

```python
# RESULT UNDER TEST
# Immobile Frenkel pairs, spontaneous recombination volume v0 (atomic volumes):
#   dc/dphi = 1 - 2 v0 c  ->  c = (1 - exp(-2 v0 phi)) / (2 v0)
# c   : stored Frenkel pairs per atom
# phi : produced Frenkel pairs per atom (dose)
# Scaled variables: s = v0*phi (dose) and y = v0*c (stored fraction).
# The law is exact to first order in y and a lower bound on the mean of the
# random insertion model, which is simulated here with explicit points.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.spatial import cKDTree

rng = np.random.default_rng(20)
SPHERE = 4.0 * np.pi / 3.0      # recombination volume for unit radius


def linear_law(s):
    return 0.5 * (-np.expm1(-2.0 * s))


def random_cover_law(s):
    return np.log(2.0 - np.exp(-s))


def nearest_partner(points, count, new, box):
    """Index of the nearest point within unit distance, or -1."""
    if count == 0:
        return -1
    d = np.abs(points[:count] - new)
    d = np.minimum(d, box - d)
    r2 = np.einsum('ij,ij->i', d, d)
    k = int(r2.argmin())
    return k if r2[k] < 1.0 else -1


def accumulate(volumes, doses, separation=None):
    """Insert pairs one by one in a periodic box of `volumes` spheres.
    separation=None: independent positions; otherwise fixed pair distance."""
    box = (volumes * SPHERE) ** (1.0 / 3.0)
    marks = [int(round(s * volumes)) for s in doses]
    vac = np.empty((marks[-1] + 1, 3))
    inter = np.empty((marks[-1] + 1, 3))
    count, record = 0, []
    for event in range(1, marks[-1] + 1):
        new_v = rng.random(3) * box
        if separation is None:
            while True:
                new_i = rng.random(3) * box
                d = np.abs(new_i - new_v)
                d = np.minimum(d, box - d)
                if d @ d >= 1.0:
                    break
        else:
            u = rng.normal(size=3)
            new_i = (new_v + separation * u / np.sqrt(u @ u)) % box
        hit_v = nearest_partner(vac, count, new_i, box)
        hit_i = nearest_partner(inter, count, new_v, box)
        if hit_v < 0 and hit_i < 0:
            vac[count], inter[count] = new_v, new_i
            count += 1
        elif hit_v >= 0 and hit_i < 0:
            vac[hit_v] = new_v
        elif hit_v < 0:
            inter[hit_i] = new_i
        else:
            count -= 1
            vac[hit_v] = vac[count]
            inter[hit_i] = inter[count]
        if event in marks:
            record.append(count / volumes)
    return np.array(record), vac[:count].copy(), box


def covered_fraction(points, box, probes):
    dist, _ = cKDTree(points, boxsize=box).query(rng.random((probes, 3)) * box)
    return np.mean(dist < 1.0)


# --- both closed forms against numerical integration of their equations
grid = np.linspace(0.0, 5.0, 26)
for rate, law in ((lambda s, y: 1 - 2 * y, linear_law),
                  (lambda s, y: 2 * np.exp(-y) - 1, random_cover_law)):
    sol = solve_ivp(rate, (0, 5), [0.0], t_eval=grid, rtol=1e-10, atol=1e-12)
    assert np.max(np.abs(sol.y[0] - law(grid))) < 1e-8
# leading difference of the two laws is s^3/3
s_small = 0.01
cubic = (random_cover_law(s_small) - linear_law(s_small)) / s_small**3
assert abs(cubic - 1 / 3) < 0.01

# --- covered fraction for randomly placed centres at y = 0.5
cover_box = (4000 * SPHERE) ** (1 / 3)
cover_random = covered_fraction(rng.random((2000, 3)) * cover_box,
                                cover_box, 100000)
assert abs(cover_random - (1 - np.exp(-0.5))) < 0.02

# --- initial loss: counted annihilations against the linear law
# tolerance: about 2 % counting noise, 3 % finite dose and finite box
s_early, volumes_early, runs_early = 0.05, 2000, 600
y_early = np.mean([accumulate(volumes_early, [s_early])[0][0]
                   for _ in range(runs_early)])
loss_ratio = (s_early - y_early) / (s_early - linear_law(s_early))
assert abs(loss_ratio - 1) < 0.12

# --- whole accumulation curve, independent and correlated pairs
doses = np.array([0.25, 0.5, 1.0, 2.0, 3.0, 5.0])
volumes, runs_ind, runs_cor, pair_distance = 1000, 5, 3, 1.5
curves, covers = [], []
for _ in range(runs_ind):
    rec, vacancies, box = accumulate(volumes, doses)
    curves.append(rec)
    covers.append(covered_fraction(vacancies, box, 20000))
y_ind = np.mean(curves, axis=0)
cover_end = np.mean(covers)
y_cor = np.mean([accumulate(volumes, doses, pair_distance)[0]
                 for _ in range(runs_cor)], axis=0)
noise = 0.015                   # allowance for scatter of the run means
assert np.all(y_ind > linear_law(doses) - noise)
assert np.all(y_cor > linear_law(doses) - noise)
assert y_ind[-1] > np.log(2)    # rises above the random-placement plateau
assert abs(cover_end - 0.5) < 0.05
assert cover_end < 1 - np.exp(-y_ind[-1]) - 0.01   # like defects cluster

# --- worked example: silicon, protons of some tens of keV (rough inputs)
v0 = 50.0                       # atomic volumes
pairs_per_nm = 0.01             # Frenkel pairs per ion per nm
fluence = 5e15                  # cm^-2
flux = 1e13                     # cm^-2 s^-1
temperature = 20.0              # K
attempt = 1e13                  # s^-1
barrier = 0.3                   # eV, rough vacancy migration barrier
stopping = 100.0                # eV/nm, rough electronic stopping
eh_energy = 3.6                 # eV per electron-hole pair, rough
ion_range = 500.0               # nm, rough
a_nm = const.value('lattice parameter of silicon') * 1e9
density_nm = 8 / a_nm**3
density_cm = density_nm * 1e21
radius = (3 * v0 / (4 * np.pi * density_nm)) ** (1 / 3)

# v0 must equal the mean number of silicon sites inside the sphere
basis = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0],
                  [1, 1, 1], [1, 3, 3], [3, 1, 3], [3, 3, 1]]) / 4
cells = np.array(np.meshgrid(*[range(-2, 3)] * 3)).reshape(3, -1).T
sites = (cells[:, None, :] + basis[None]).reshape(-1, 3) * a_nm
site_count = np.mean(cKDTree(sites).query_ball_point(
    rng.random((4000, 3)) * a_nm, radius, return_length=True))
assert abs(site_count / v0 - 1) < 0.01

dose_per_fluence = pairs_per_nm * 1e7 / density_cm      # cm^2
phi = fluence * dose_per_fluence
c_lin = linear_law(v0 * phi) / v0
c_rand = random_cover_law(v0 * phi) / v0
c_sat = 1 / (2 * v0)
phi95 = brentq(lambda p: linear_law(v0 * p) / v0 - 0.95 * c_sat, 1e-6, 1)
assert abs(phi95 - np.log(20) / (2 * v0)) < 1e-9
s_five = brentq(lambda s: random_cover_law(s) / linear_law(s) - 1.05, 0.05, 2)

k_ev = const.k / const.e
time = fluence / flux
hop_log = lambda T: np.log(attempt * time) - barrier / (k_ev * T)
T_hop = brentq(hop_log, 5, 1000)
assert abs(T_hop - barrier / (k_ev * np.log(attempt * time))) < 1e-6
barrier_cold = k_ev * temperature * np.log(attempt * time)
barrier_room = k_ev * 300 * np.log(attempt * time)
assert barrier_cold < barrier < barrier_room
eh_per_pair = stopping / eh_energy / pairs_per_nm
hydrogen = fluence * 1e-14 / ion_range / density_nm

print("SCALED MODEL: s = v0*phi, y = v0*c (dimensionless)")
print(f"cubic coefficient of law difference at s=0.01: {cubic:.4f}")
print(f"covered fraction, random centres, y=0.5: {cover_random:.3f}")
print(f"  formula 1-exp(-0.5): {1-np.exp(-0.5):.3f}")
print(f"early test: s={s_early}, box={volumes_early} v0, runs={runs_early}")
print(f"  counted loss / linear-law loss: {loss_ratio:.3f}")
print(f"curve test: box={volumes} v0, runs={runs_ind} indep., {runs_cor} corr.")
print(f"  correlated pair distance: {pair_distance} recombination radii")
print("  s     linear  random-cover  sim-indep  sim-corr")
for s, yi, yc in zip(doses, y_ind, y_cor):
    print(f"  {s:4.2f}  {linear_law(s):.3f}   {random_cover_law(s):.3f}"
          f"         {yi:.3f}      {yc:.3f}")
print(f"plateaus: linear 0.5, random-cover {np.log(2):.4f}")
print(f"covered fraction at end, indep. runs: {cover_end:.3f}")
print(f"  if placed at random at same y: {1-np.exp(-y_ind[-1]):.3f}")
print(f"s where random-cover exceeds linear by 5 %: {s_five:.3f}")
print("SILICON EXAMPLE, inputs (rough or round)")
print(f"v0: {v0:.0f} atomic volumes")
print(f"pair production: {pairs_per_nm} per ion per nm")
print(f"fluence: {fluence:.1e} cm^-2;  flux: {flux:.1e} cm^-2 s^-1")
print(f"temperature: {temperature:.0f} K;  attempt rate: {attempt:.0e} s^-1")
print(f"vacancy barrier: {barrier} eV;  ion range: {ion_range:.0f} nm")
print(f"electronic stopping: {stopping:.0f} eV/nm")
print(f"energy per electron-hole pair: {eh_energy} eV")
print("SILICON EXAMPLE, results")
print(f"lattice parameter: {a_nm:.4f} nm")
print(f"atomic density: {density_cm:.3e} cm^-3")
print(f"recombination radius: {radius:.3f} nm")
print(f"mean sites counted in that sphere: {site_count:.2f}")
print(f"dose phi: {phi:.5f} pairs per atom;  2*v0*phi: {2*v0*phi:.4f}")
print(f"stored fraction, linear law: {c_lin:.5f}")
print(f"stored density, linear law: {c_lin*density_cm:.3e} cm^-3")
print(f"stored fraction / plateau: {c_lin/c_sat:.3f}")
print(f"stored fraction, random-cover law: {c_rand:.5f}")
print(f"plateau fraction 1/(2 v0): {c_sat:.4f}")
print(f"plateau density: {c_sat*density_cm:.3e} cm^-3")
print(f"dose for 95 % of plateau: {phi95:.5f} pairs per atom")
print(f"fluence for 95 % of plateau: {phi95/dose_per_fluence:.3e} cm^-2")
print("NEGLECTED EFFECTS")
print(f"random-cover / linear at example dose: {c_rand/c_lin:.3f}")
print(f"site exclusion, relative, at plateau: {100*c_sat:.1f} %")
print(f"implantation time: {time:.0f} s")
print(f"barrier for one hop in that time at 20 K: {barrier_cold:.3f} eV")
print(f"barrier for one hop in that time at 300 K: {barrier_room:.3f} eV")
print(f"temperature for one vacancy hop in that time: {T_hop:.0f} K")
print(f"electron-hole pairs per Frenkel pair: {eh_per_pair:.0f}")
print(f"hydrogen per atom if spread over range: {hydrogen:.4f}")
print("success")
```

Printed output:

```
SCALED MODEL: s = v0*phi, y = v0*c (dimensionless)
cubic coefficient of law difference at s=0.01: 0.3259
covered fraction, random centres, y=0.5: 0.395
  formula 1-exp(-0.5): 0.393
early test: s=0.05, box=2000 v0, runs=600
  counted loss / linear-law loss: 0.988
curve test: box=1000 v0, runs=5 indep., 3 corr.
  correlated pair distance: 1.5 recombination radii
  s     linear  random-cover  sim-indep  sim-corr
  0.25  0.197   0.200         0.202      0.196
  0.50  0.316   0.332         0.333      0.321
  1.00  0.432   0.490         0.504      0.484
  2.00  0.491   0.623         0.665      0.648
  3.00  0.499   0.668         0.746      0.722
  5.00  0.500   0.690         0.842      0.767
plateaus: linear 0.5, random-cover 0.6931
covered fraction at end, indep. runs: 0.487
  if placed at random at same y: 0.569
s where random-cover exceeds linear by 5 %: 0.501
SILICON EXAMPLE, inputs (rough or round)
v0: 50 atomic volumes
pair production: 0.01 per ion per nm
fluence: 5.0e+15 cm^-2;  flux: 1.0e+13 cm^-2 s^-1
temperature: 20 K;  attempt rate: 1e+13 s^-1
vacancy barrier: 0.3 eV;  ion range: 500 nm
electronic stopping: 100 eV/nm
energy per electron-hole pair: 3.6 eV
SILICON EXAMPLE, results
lattice parameter: 0.5431 nm
atomic density: 4.994e+22 cm^-3
recombination radius: 0.621 nm
mean sites counted in that sphere: 49.98
dose phi: 0.01001 pairs per atom;  2*v0*phi: 1.0012
stored fraction, linear law: 0.00633
stored density, linear law: 3.159e+20 cm^-3
stored fraction / plateau: 0.633
stored fraction, random-cover law: 0.00664
plateau fraction 1/(2 v0): 0.0100
plateau density: 4.994e+20 cm^-3
dose for 95 % of plateau: 0.02996 pairs per atom
fluence for 95 % of plateau: 1.496e+16 cm^-2
NEGLECTED EFFECTS
random-cover / linear at example dose: 1.050
site exclusion, relative, at plateau: 1.0 %
implantation time: 500 s
barrier for one hop in that time at 20 K: 0.062 eV
barrier for one hop in that time at 300 K: 0.935 eV
temperature for one vacancy hop in that time: 96 K
electron-hole pairs per Frenkel pair: 2778
hydrogen per atom if spread over range: 0.0020
success
```
